# Finite Roughness Height, Cutoff-Dependent Slope: Exponential Correlations in a GaAs Channel

**The argument under review.** The manuscript models an electron channel in GaAs beneath an oxide. Its interface has rms height $\Delta=0.30$ nm (3.0 Å), correlation length $\Lambda=5.0$ nm (50 Å) and an exponential height covariance. The reasoning runs as follows: "The height varies by $\Delta$ over a distance $\Lambda$, so the rms slope is about $\Delta/\Lambda=0.06$. Since the rms height is finite, the slope is finite too. Terms containing the slope may therefore be dropped, and the good fit to the roughness-limited mobility confirms this."

Three questions have to be separated. Does a finite rms height imply a finite rms slope? What is the rms slope of this surface? Does the scattering rate tell us anything about it?

## 1. Height and slope are different moments

A single ripple $h=A\cos qx$ shows that the first inference fails. Its height variance is $A^2/2$, while its slope variance is $q^2A^2/2$. At fixed height variance the slope can be made as large as one likes by shortening the wavelength. For a random surface the answer thus depends on how much height variance sits at short wavelengths.

Let $h(\mathbf r)$ have zero mean and statistics that are the same at every point and in every direction of the plane. Its covariance and spectrum are related by
$$C(r)=\langle h(\mathbf r_0+\mathbf r)h(\mathbf r_0)\rangle=\int\!\frac{d^2q}{(2\pi)^2}\,S(q)\,e^{i\mathbf q\cdot\mathbf r}.$$
Setting $r=0$ gives the height variance. A gradient multiplies each Fourier component by $i\mathbf q$, so
$$\langle|\nabla h|^2\rangle=\int\!\frac{d^2q}{(2\pi)^2}\,q^2S(q)=-\nabla^2C\big|_{r=0},$$
provided that the integral converges. This slope variance is the sum over both in-plane components; by isotropy each contributes half.

The manuscript takes $C(r)=\Delta^2e^{-r/\Lambda}$. For $r>0$ the two-dimensional Laplacian is
$$\nabla^2C=C''+\frac{C'}{r}=\Delta^2e^{-r/\Lambda}\left(\frac1{\Lambda^2}-\frac1{\Lambda r}\right).$$
As $r\to0$, $-\nabla^2C$ grows as $\Delta^2/(\Lambda r)$. The covariance has a cusp at the origin, and the slope variance has no finite value there.

Sharp steps are one physical source of such a cusp. Suppose that a line across the surface meets sharp steps of height $b$, with $\nu$ steps per unit length. Two points a short distance $r$ apart have a step between them with probability $\nu r$, so their mean-square height difference is $\nu b^2r$. It is linear in $r$, as for the exponential covariance, for which $2C(0)-2C(r)\approx2\Delta^2r/\Lambda$. A smooth surface would give a difference proportional to $r^2$.

## 2. The slope with a stated cutoff

To find how fast the slope diverges we need the spectrum. Inverting the Fourier relation and integrating over the angle gives
$$S(q)=2\pi\Delta^2\int_0^\infty r\,e^{-r/\Lambda}J_0(qr)\,dr .$$
Put $p=1/\Lambda$ and use $J_0(qr)=\frac1{2\pi}\int_0^{2\pi}e^{iqr\cos\varphi}d\varphi$. Integrating over $r$ first gives
$$\int_0^\infty e^{-pr}J_0(qr)\,dr=\frac1{2\pi}\int_0^{2\pi}\frac{d\varphi}{p-iq\cos\varphi}
=\frac1\pi\int_{-\pi/2}^{\pi/2}\frac{p\,d\varphi}{p^2+q^2\cos^2\varphi}.$$
The imaginary part has dropped out because $\cos\varphi$ changes sign under $\varphi\to\varphi+\pi$. With $t=\tan\varphi$, $d\varphi=dt/(1+t^2)$ and $\cos^2\varphi=1/(1+t^2)$, this becomes
$$\frac1\pi\int_{-\infty}^{\infty}\frac{p\,dt}{p^2+q^2+p^2t^2}=\frac1{\sqrt{p^2+q^2}} .$$
Applying $-d/dp$ to both sides supplies the missing factor $r$ and yields $p/(p^2+q^2)^{3/2}$. Restoring $p=1/\Lambda$,
$$S(q)=\frac{2\pi\Delta^2\Lambda^2}{(1+q^2\Lambda^2)^{3/2}} .$$

Now keep only wavenumbers $q<Q$, which means wavelengths longer than $2\pi/Q$. Write $x=q\Lambda$ and $s=\sqrt{1+Q^2\Lambda^2}$. Since $d^2q/(2\pi)^2\to q\,dq/(2\pi)$, the height variance is
$$\langle h^2\rangle_Q=\Delta^2\int_0^{Q\Lambda}\frac{x\,dx}{(1+x^2)^{3/2}}=\Delta^2\left(1-\frac1s\right).$$
For the slope, the extra $q^2$ gives $q^3dq=x^3dx/\Lambda^4$. Substituting $u^2=1+x^2$, so that $x\,dx=u\,du$,
$$\langle|\nabla h|^2\rangle_Q=\frac{\Delta^2}{\Lambda^2}\int_0^{Q\Lambda}\!\frac{x^3dx}{(1+x^2)^{3/2}}
=\frac{\Delta^2}{\Lambda^2}\int_1^s\!\left(1-\frac1{u^2}\right)du .$$
The last integral equals $s+1/s-2$, hence
$$\boxed{\langle|\nabla h|^2\rangle_Q=\frac{\Delta^2}{\Lambda^2}\,\frac{(s-1)^2}{s}}$$

There are two limits. For $Q\Lambda\gg1$, $s\approx Q\Lambda$ and
$$\langle|\nabla h|^2\rangle_Q\approx\frac{\Delta^2}{\Lambda}Q-\frac{2\Delta^2}{\Lambda^2}.$$
The slope variance grows linearly with the cutoff wavenumber, or inversely with the cutoff wavelength, and the rms slope grows as $\sqrt Q$. Meanwhile the height variance settles at $\Delta^2$. For $Q\Lambda\ll1$, $s-1\approx Q^2\Lambda^2/2$ and the slope variance is $\Delta^2\Lambda^2Q^4/4$: only the flat part of the spectrum has been admitted.

The same counting applies to any spectrum with a tail $S\propto q^{-p}$. The height integrand is $q^{1-p}$, which converges for $p>2$; the slope integrand is $q^{3-p}$, which converges for $p>4$. The exponential covariance has $p=3$ and lies between the two conditions.

## 3. When the manuscript's estimate would be reasonable

With the covariance $\Delta^2e^{-r^2/\Lambda^2}$ the conclusion changes. Near the origin it is $\Delta^2(1-r^2/\Lambda^2)$, and $\nabla^2r^2=4$ in two dimensions, so the slope variance is $4\Delta^2/\Lambda^2$. For the same $\Delta$ and $\Lambda$ the rms slope is $2\Delta/\Lambda=0.12$. This is twice the manuscript's estimate, but it is finite without any cutoff. The estimate $\Delta/\Lambda$ thus assumes a covariance with a smooth top, which the manuscript did not choose.

## 4. A measured slope needs its resolution

A sharp cutoff in wavenumber is one way to define resolution. A height profile sampled at spacing $a$ supplies another. Expanding the square gives the mean-square slope along one direction:
$$\frac{\langle[h(\mathbf r+\mathbf a)-h(\mathbf r)]^2\rangle}{a^2}=\frac{2C(0)-2C(a)}{a^2}=\frac{2\Delta^2(1-e^{-a/\Lambda})}{a^2}.$$
For $a\ll\Lambda$ it tends to $2\Delta^2/(a\Lambda)$, again inverse in the short length. For $a\gg\Lambda$ the two heights are uncorrelated and it falls to $2\Delta^2/a^2$.

A probe that smooths the surface gives a third definition. Let it multiply the spectrum by $e^{-q^2b^2}$, with $b\ll\Lambda$. The integral is then dominated by $q\Lambda\gg1$, where $q^3S/(2\pi)\approx\Delta^2/\Lambda$. To leading order
$$\langle|\nabla h|^2\rangle\approx\frac{\Delta^2}{\Lambda}\int_0^\infty e^{-q^2b^2}dq=\frac{\sqrt\pi\,\Delta^2}{2\Lambda b}.$$
The prefactor depends on how the short wavelengths are removed; the inverse dependence on the short length is common to all three definitions. A reported rms slope for such a surface should therefore carry both its resolution and the way that resolution was imposed.

## 5. Numbers for the manuscript's surface

The coefficient of the linear law is $\Delta^2/\Lambda=(0.30)^2/5.0=0.018$ nm. With $\Delta$ and $\Lambda$ held fixed, the closed forms give:

| Cutoff wavelength (nm) | rms height (nm) | rms slope |
|---|---|---|
| 10 | 0.250 | 0.076 |
| 5.0 | 0.275 | 0.128 |
| 2.0 | 0.290 | 0.223 |
| 1.0 | 0.295 | 0.326 |
| 0.8 | 0.296 | 0.366 |

The last cutoff is twice a surface repeat of about 0.4 nm, the shortest wavelength that a row of points at that spacing can represent. A square grid also carries diagonal waves down to 0.57 nm, and keeping its whole zone would raise the rms slope from 0.37 to 0.39. At the 0.8 nm cutoff $Q=7.854$ nm$^{-1}$. The linear term is $0.018\times7.854=0.141$, the constant correction is $-2(0.06)^2=-0.007$, and their sum is the slope variance, 0.134.

From the first row to the last the rms height rises by 18%, while the rms slope rises by a factor of 4.8. The final slope is six times the manuscript's 0.06. Sampling along one direction shows the same trend: the rms slope is 0.122 at a spacing of 2.0 nm and 0.294 at 0.4 nm.

The formula was also tested on one random surface of $1024\times1024$ points at spacing 0.2 nm, generated from the exponential covariance. With wavelengths below 4 nm removed, the slope variance measured by finite differences was 0.0217, against 0.0218 from the formula. With the cutoff at 2 nm the values were 0.0491 and 0.0497. The sampling noise of a single surface of this size is about $\pm0.0004$ in both cases.

## 6. Where the slope enters the channel energy

The manuscript drops the slope terms without writing them down. Consider the simplest model that contains them: a hard wall at $z=h(\mathbf r)$, electrons above it, one isotropic mass $m$, and a uniform force $F$ pulling them towards the wall. In atomic units ($\hbar=1$), let $\zeta(z)$ be the real, normalized ground state for a flat wall at $z=0$, with energy $E_0$. Take states that follow the interface rigidly,
$$\Psi(\mathbf r,z)=\varphi(\mathbf r)\,\zeta(z-h(\mathbf r)).$$
The lateral gradient is $\nabla\Psi=\zeta\nabla\varphi-\varphi\,\zeta'\nabla h$. On squaring and integrating over $z$, the cross term contains $\int\zeta\zeta'dz=[\zeta^2/2]=0$, because $\zeta$ vanishes at the wall and far away. What remains is
$$\int|\nabla\Psi|^2dz=|\nabla\varphi|^2+|\varphi|^2|\nabla h|^2\int\zeta'^2dz .$$
Define the vertical kinetic energy $T=\frac1{2m}\int\zeta'^2dz$. The potential is $Fz=F(z-h)+Fh$. For normalized $\varphi$ the total energy is therefore
$$\langle H\rangle=\int d^2r\left[\frac{|\nabla\varphi|^2}{2m}+\left(E_0+Fh+T|\nabla h|^2\right)|\varphi|^2\right].$$

A scaling argument fixes $T$. Replace $\zeta(z)$ by $\sqrt\lambda\,\zeta(\lambda z)$, which still vanishes at the wall. The energy becomes $\lambda^2T+V/\lambda$, where $V$ is the mean potential energy. It must be stationary at $\lambda=1$, so $V=2T$ and $T=E_0/3$. For a mean field of 0.10 MV/cm and $m=0.067$ electron masses, $E_0=0.090$ eV and $T=0.030$ eV.

For constant $\varphi$ the term $Fh$ averages to zero and the energy is $E_0+T\langle|\nabla h|^2\rangle$. With the 10 nm cutoff the slope term is 0.0002 eV, far below the first-order energy scale $F\Delta=0.0030$ eV. With the 0.8 nm cutoff it is $0.030\times0.134=0.0040$ eV, which exceeds that scale. Within this set of states the slope term cannot be dropped on the strength of $\Delta/\Lambda$.

This should not be turned into the opposite error. The expression is a variational upper bound on the ground-state energy, not the energy itself. If the highest point of the surface is $h_{\max}$, the flat state $\zeta(z-h_{\max})$ is also allowed and has energy $E_0+Fh_{\max}$, with no slope in it. At fixed $h_{\max}$ the true energy therefore stays bounded however steep the surface becomes. This bound only limits the trend: on a patch about 200 nm wide with Gaussian height statistics, $h_{\max}\approx0.9$ nm for the 10 nm cutoff and $1.3$ nm for the 0.8 nm cutoff, so $Fh_{\max}\approx0.009$ to $0.013$ eV, still above the rigid value at the cutoffs used here. The growing slope term shows that rigid following is a poor description of an electron above very short ripples. A better state mixes in higher subbands, to which $\nabla h$ couples already at first order. Their effect on the energy is of second order in $h$, like $T|\nabla h|^2$, and a consistent expansion must keep both. For a short ripple the first-order correction to the state decays from the wall as $e^{-qz}$, and the combined shift per Fourier component grows as $Fq|h_q|^2$ rather than $Tq^2|h_q|^2$. With $S\propto q^{-3}$ the sum grows only as $(F\Delta^2/\Lambda)\ln Q$. Evaluated with the exact Airy solutions, and leaving out the ordinary coupling $Fh$ within the lowest subband, this second-order shift is 0.0001 eV for the 10 nm cutoff and 0.0005 eV for the 0.8 nm cutoff. That is about two thirds of the rigid value at 10 nm, about a seventh of it at 0.8 nm, and well below $F\Delta$ in both cases. The part left out, $-F^2\int\frac{d^2q}{(2\pi)^2}\,S(q)/(q^2/2m)$, comes from long wavelengths: it is about $-0.0006$ eV on a patch 200 nm wide, grows logarithmically with the patch size, and is practically the same for both cutoffs. The expansion itself assumes slopes small compared with one.

## 7. Why the mobility fit does not settle the matter

Between rigidly shifted states of the lowest subband, the only term linear in $h$ is $Fh$. For plane waves in an area $A$ its squared matrix element averages to $F^2S(q)/A$, where $\mathbf q=\mathbf k'-\mathbf k$. Weighting each event by the fraction $1-\cos\theta$ of forward momentum lost, the golden rule gives
$$\frac1\tau=2\pi\int\!\frac{d^2k'}{(2\pi)^2}F^2S(q)(1-\cos\theta)\,\delta\!\left(\frac{k'^2-k^2}{2m}\right).$$
Since $k'dk'=m\,dE'$, the delta function leaves a factor $m$ and sets $k'=k$. Then $q=2k\sin(\theta/2)$, and the two halves of the circle contribute equally:
$$\frac1\tau=\frac{mF^2}{\pi}\int_0^\pi(1-\cos\theta)\,S\!\left(2k\sin\frac\theta2\right)d\theta .$$
At this order the rate contains no wavenumber above $2k$. Any cutoff $Q>2k$ leaves it unchanged, while the slope variance continues to grow with $Q$.

For an electron with kinetic energy $k_BT_{\rm L}=0.0259$ eV, at the lattice temperature $T_{\rm L}=300$ K, $2k=0.426$ nm$^{-1}$. The shortest roughness wavelength it samples is 14.7 nm. The formula gives $\hbar/\tau=1.7\times10^{-4}$ eV, or $\tau=3.9$ ps. An explicit sum over final states, with the delta function broadened by 0.0015 eV, gives 0.000169 eV for both the 10 nm and the 0.8 nm cutoff. Between these two cutoffs the rms slope changes by the factor 4.8 found above. If the cutoff is instead placed at $q=k$, inside the sampled range, the sum drops to 0.000035 eV.

A fit to the mobility can therefore constrain the spectrum at long wavelengths, but not the rms slope. Faster electrons reach further: $2k$ equals the 10 nm cutoff wavenumber, 0.628 nm$^{-1}$, at $(0.628/0.426)^2\approx2.2$ times the energy used here. With scattering inside the lowest subband alone, $\tau$ rises with energy; such electrons then carry about 65% of the thermally averaged roughness-limited mobility of a nondegenerate gas, and a 10 nm cutoff raises that average by about 40%. Above $2.6\,k_BT_{\rm L}$, however, roughness also scatters into the second subband, with a matrix element of the same size $F$ for a hard wall in a uniform field, and $\tau$ falls from about 11 ps to about 3 ps across that threshold. With the higher subbands included and their transport equations solved together, electrons with in-plane kinetic energy above $2.2\,k_BT_{\rm L}$ carry about 41% and the 10 nm cutoff raises the average by about 10%; for the degenerate gas of Section 8 the figures are about 61% and 16%, and screening of the scattering within subbands raises the latter to about 18%. In every case a 5 nm cutoff leaves the average practically unchanged; between the 5 nm and 0.8 nm cutoffs the rms slope still grows by a factor of 2.9. Processes beyond first order can also pass through intermediate states with larger $q$.

## 8. How far the model stands from a real channel

The values of $\Delta$, $\Lambda$ and the field are rough, plausible ones for GaAs, not a fit to a device. The roughness time alone corresponds to $e\tau/m\approx1.0\times10^5$ cm$^2$/Vs at the chosen energy. That is about 13 times a rough bulk phonon-limited mobility of 8000 cm$^2$/Vs, so it must not be read as the mobility of a room-temperature channel; in this example phonons would dominate.

Several omissions change the rate or the level:

- **Screening.** If the mean field comes from the channel electrons alone, their density is $1.4\times10^{12}$ cm$^{-2}$. A thin-sheet estimate of their screening multiplies the rate by 0.40. The electrons lie about 6 nm from the wall on average, comparable to $1/q$, and including that thickness weakens the screening to a factor of about 0.6.
- **Degeneracy.** At that density the states at the subband bottom are 86% occupied if all electrons are placed in the lowest subband, about 81% once the higher subbands of the uniform field are filled, and about 74% in the self-consistent well described below, so a mobility requires an average over energies around the Fermi level rather than the single energy used here.
- **Second subband.** In the uniform field it lies 0.067 eV higher, a Boltzmann factor of 0.07. At the density above the gas is degenerate and this subband holds about 0.17 as many electrons as the first. If the electrons alone supply the field, the well is not triangular: a self-consistent solution gives a spacing of about 0.053 eV and a population ratio of about 0.23. In that well the lowest subband feels a mean field of about 0.127 MV/cm rather than 0.10, and through $F^2$ its rate is larger by a factor of about 1.6.
- **Finite barrier.** A 3 eV barrier with mass 0.3 lowers $E_0$ from 0.090 to 0.081 eV, about 10%.
- **Band shape and field.** $E_0$ is 6% of the gap. A Kane-type estimate of the nonparabolicity left out, $E(1+\alpha E)=k^2/2m$ with $\alpha=0.61$ eV$^{-1}$, lowers $E_0$ by about 1% and raises the in-plane mass by about 7% at $k_BT_{\rm L}$ and 16% at $4k_BT_{\rm L}$; with $\alpha=0.70$ eV$^{-1}$, the inverse of the 1.42 eV gap, the mass figures are 8% and 19%. The mass 0.067 is the low-temperature value; about 0.063 at 300 K gives $E_0=0.092$ eV and leaves $\tau$ at 3.9 ps. If the channel electrons alone supply the field, it rises to 0.20 MV/cm at the wall, twice its mean and half of a rough breakdown field of 0.4 MV/cm.

None of these omissions alters the slope formula, which is a property of the assumed surface. What a real crystal breaks is the continuum itself. Its height changes in atomic steps, and $\Delta$ here is comparable to one such step. The divergence stops at the lattice scale, and the value 0.37 obtained there indicates a size rather than a measurable local gradient.

## 9. Changes requested

The manuscript should replace its estimate $\Delta/\Lambda$ of the rms slope by a value with its cutoff, and justify that cutoff from the surface or the measurement. If the slope terms are to be neglected, the justification should be the second-order energy with the coupling to higher subbands included, which in the hard-wall model of Section 6 is small, and not the ratio $\Delta/\Lambda$. The mobility fit may remain as evidence about roughness at wavelengths the electrons sample, which are those longer than about 15 nm for an electron at thermal energy and mainly those longer than about 10 nm once the mobility is averaged over energy: removing all shorter wavelengths changes the averaged roughness-limited mobility of a nondegenerate gas by about 10%, or by about 5% when it is extracted against a dominant, energy-independent phonon rate set by 8000 cm$^2$/Vs (for the degenerate gas of Section 8, about 16% and 12%, or 18% and 16% with screening), and wavelengths below 5 nm have practically no effect.

## Computed results

```
rms height 0.30 nm = 3.0 angstrom
correlation length 5.0 nm = 50 angstrom
mean field 0.10 MV/cm; mass 0.067 m0; T 300 K
naive slope Delta/Lambda 0.0600
rms slope, Gaussian covariance 0.1200
linear coefficient Delta^2/Lambda 0.0180 nm
ground level E0 0.0899 eV; vertical kinetic T 0.0300 eV
first-order energy force*Delta 0.0030 eV
cutoff wavelength 10.0 nm: Q 0.628 1/nm, rms height 0.2504 nm,
   slope variance 0.00576 (linear term 0.01131), rms slope 0.0759, T*variance 0.00017 eV
cutoff wavelength 5.0 nm: Q 1.257 1/nm, rms height 0.2754 nm,
   slope variance 0.01627 (linear term 0.02262), rms slope 0.1276, T*variance 0.00049 eV
cutoff wavelength 2.0 nm: Q 3.142 1/nm, rms height 0.2903 nm,
   slope variance 0.04969 (linear term 0.05655), rms slope 0.2229, T*variance 0.00149 eV
cutoff wavelength 1.0 nm: Q 6.283 1/nm, rms height 0.2952 nm,
   slope variance 0.10607 (linear term 0.11310), rms slope 0.3257, T*variance 0.00318 eV
cutoff wavelength 0.8 nm: Q 7.854 1/nm, rms height 0.2962 nm,
   slope variance 0.13431 (linear term 0.14137), rms slope 0.3665, T*variance 0.00403 eV
step 5.0 nm: one-direction rms slope 0.0675
step 2.0 nm: one-direction rms slope 0.1218
step 1.0 nm: one-direction rms slope 0.1806
step 0.4 nm: one-direction rms slope 0.2941
random surface, cutoff 4 nm: slope variance measured 0.02171, formula 0.02176
random surface, cutoff 2 nm: slope variance measured 0.04906, formula 0.04969
electron energy kT 0.02585 eV; k 0.2132 1/nm; 2k 0.4264 1/nm
shortest roughness wavelength used, pi/k 14.73 nm
hbar/tau 0.000168 eV; tau 3.908 ps
e tau/m at this energy 102581 cm2/Vs
state sum hbar/tau: cutoff 0.8 nm 0.000169 eV, 10 nm 0.000169 eV, q<k 0.000035 eV
Neglected effects:
sheet density 1.426e+12 1/cm2; surface field 0.20 MV/cm; rough breakdown 0.4 MV/cm
occupation at subband bottom 0.861
screening wavenumber 0.1689 1/nm; screened/unscreened rate 0.402
second subband 0.0673 eV higher; Boltzmann factor 0.074
E0 with rough 3 eV barrier, mass 0.3 m0: 0.0809 eV
nonparabolicity measure E0/gap 0.063 (gap 1.42 eV)
rough bulk phonon mobility 8000 cm2/Vs; roughness value / phonon value 12.82
```
